# Longitudinal and transverse ion temperatures in a cold gas of equal mass: a program that tests the result

```python
"""Ion temperatures in a cold gas of equal mass at constant collision frequency.

Result under test: for elastic scattering that is isotropic in the
centre-of-mass frame, in a uniform steady field along z,
    kT_L = M (<vz^2> - vd^2) = (5/9) M vd^2
    kT_T = M <vx^2>          = (2/9) M vd^2
M: mass of ion and of neutral; vd = <vz>: drift speed;
nu: collision frequency; a = qE/M: acceleration by the field.
Simulations use a = 1 and either nu = 1 or mean free path = 1.
"""
import numpy as np
from scipy import constants as const

rng = np.random.default_rng(20417)


def random_directions(count):
    cosine = rng.uniform(-1.0, 1.0, count)
    angle = rng.uniform(0.0, 2.0 * np.pi, count)
    sine = np.sqrt(1.0 - cosine**2)
    return np.array([sine * np.cos(angle), sine * np.sin(angle), cosine])


def simulate(constant_frequency=True, thermal=0.0, heavy=0.0, exchange=0.0,
             ions=10000, steps=300, burn=40, ceiling=1.0):
    """Follow ions through free flights and two-body collisions.

    thermal: rms velocity component of the neutrals
    heavy: fraction of collisions with neutrals of mass 2M
    exchange: fraction of collisions that leave the ion with the
              velocity of the neutral
    ceiling: rate of candidate collisions, no lower than any true rate
    Returns values and standard errors of
    [vd, kT_L/(M vd^2), kT_T/(M vd^2), third central moment/vd^3].
    """
    v = np.zeros((3, ions))
    sums = np.zeros((5, ions))
    for step in range(steps):
        dt = rng.exponential(1.0 / ceiling, ions)
        start, end = v[2].copy(), v[2] + dt
        if step >= burn:
            sums += np.array([dt,
                              (end**2 - start**2) / 2,
                              (end**3 - start**3) / 3,
                              (end**4 - start**4) / 4,
                              dt * (v[0]**2 + v[1]**2) / 2])
        v[2] = end
        neutral = thermal * rng.standard_normal((3, ions))
        mass = np.where(rng.random(ions) < heavy, 2.0, 1.0)
        speed = np.sqrt(((v - neutral)**2).sum(axis=0))
        centre = (v + mass * neutral) / (1.0 + mass)
        after = centre + mass / (1.0 + mass) * speed * random_directions(ions)
        after = np.where(rng.random(ions) < exchange, neutral, after)
        rate = np.ones(ions) if constant_frequency else speed
        assert rate.max() <= ceiling
        hit = rng.random(ions) * ceiling < rate
        v = np.where(hit, after, v)

    def reduce(total):
        time, s1, s2, s3, sx = total
        m1, m2, m3, mx = s1 / time, s2 / time, s3 / time, sx / time
        return np.array([m1, (m2 - m1**2) / m1**2, mx / m1**2,
                         (m3 - 3 * m1 * m2 + 2 * m1**3) / m1**3])

    groups = reduce(sums.reshape(5, 20, -1).sum(axis=2))
    error = groups.std(axis=1, ddof=1) / np.sqrt(20)
    return reduce(sums.sum(axis=1)), error


def agrees(result, expected):
    """Five standard errors, and errors small enough to be a real test."""
    value, error = result
    count = len(expected)
    assert np.all(error[:count] < 0.02), error
    assert np.all(np.abs(value[:count] - expected)
                  <= 5 * error[:count] + 1e-12), (value, error, expected)


def channel_law(channels):
    """Cold-gas moments for channels (weight, ion share, neutral share).

    The shares are M/(M+m) and m/(M+m); exchange has both equal to zero.
    Returns vd in units a/nu, then kT_L and kT_T in units M vd^2.
    """
    w, ion, neutral = np.array(channels).T
    loss = 1.0 - (w * ion).sum()
    total = 2.0 * loss / (1.0 - (w * (ion**2 + neutral**2)).sum())
    across = total / 3 * (w * neutral**2).sum() / (1.0 - (w * ion**2).sum())
    return np.array([1.0 / loss, total - 2 * across - 1.0, across])


# Averages over one collision, by quadrature over the sphere
node, weight = np.polynomial.legendre.leggauss(8)
phi = 2 * np.pi * np.arange(16) / 16
cos_grid, phi_grid = np.meshgrid(node, phi, indexing="ij")
sin_grid = np.sqrt(1 - cos_grid**2)
directions = np.array([sin_grid * np.cos(phi_grid),
                       sin_grid * np.sin(phi_grid), cos_grid])
sphere_weight = np.repeat(weight[:, None] / 32, 16, axis=1)
u = np.array([0.7, -0.4, 1.3])
u2 = u @ u
out = u[:, None, None] / 2 + np.sqrt(u2) / 2 * directions
out2 = (out**2).sum(axis=0)


def sphere_mean(f):
    return (sphere_weight * f).sum()


for i in range(3):
    assert abs(sphere_mean(out[i]) - u[i] / 2) < 1e-12
    assert abs(sphere_mean(out[i]**2) - (u[i]**2 / 4 + u2 / 12)) < 1e-12
assert abs(sphere_mean(out[2]**3) - (u[2]**3 + u[2] * u2) / 8) < 1e-12
assert abs(sphere_mean(out[2] * out2) - u[2] * u2 / 3) < 1e-12

# Main result and third moment against the particle simulation
fraction_L, fraction_T, third = 5 / 9, 2 / 9, 23 / 42
main = simulate(ions=20000)
agrees(main, np.array([2.0, fraction_L, fraction_T, third]))

# Warm gas: kT_gas is added to both temperatures
gas_rms = 1.0
warm = simulate(thermal=gas_rms)
shift = gas_rms**2 / 2.0**2
agrees(warm, np.array([2.0, fraction_L + shift, fraction_T + shift]))

# Charge exchange and a heavier gas component
f_exchange, f_heavy = 0.3, 0.2
exchange_channels = [(f_exchange, 0, 0), (1 - f_exchange, 0.5, 0.5)]
heavy_channels = [(1 - f_heavy, 0.5, 0.5), (f_heavy, 1 / 3, 2 / 3)]
mixed_channels = [(f_exchange, 0, 0),
                  ((1 - f_exchange) * (1 - f_heavy), 0.5, 0.5),
                  ((1 - f_exchange) * f_heavy, 1 / 3, 2 / 3)]
across = 2 * (1 - f_exchange) / (3 * (3 + f_exchange))
exchange_law = np.array([2 / (1 + f_exchange), 1 - 2 * across, across])
agrees(simulate(exchange=f_exchange), exchange_law)
assert np.allclose(channel_law(exchange_channels), exchange_law, atol=1e-12)
agrees(simulate(exchange=f_exchange, heavy=f_heavy),
       channel_law(mixed_channels))

# Constant cross-section: check on pure exchange, then isotropic scattering
hard = dict(constant_frequency=False, steps=1000, burn=200, ceiling=9.0)
agrees(simulate(exchange=1.0, **hard),
       np.array([np.sqrt(2 / np.pi), np.pi / 2 - 1, 0.0]))
hard_value, hard_error = simulate(**hard)
assert np.all(hard_error[1:3] < 0.01)

# Relaxation from rest: ensemble observed at one fixed time
count, observe = 200000, 2.0
v = np.zeros((3, count))
left = np.full(count, observe)
while np.any(left > 0):
    flight = rng.exponential(1.0, count)
    v[2] += np.minimum(flight, left)
    hit = flight < left
    speed = np.sqrt((v**2).sum(axis=0))
    v = np.where(hit, v / 2 + speed / 2 * random_directions(count), v)
    left = np.where(hit, left - flight, 0.0)
relaxed = v[2].mean()
relaxed_error = v[2].std() / np.sqrt(count)
relaxed_law = 2.0 * (1 - np.exp(-observe / 2))
assert abs(relaxed - relaxed_law) < 5 * relaxed_error

# Worked example: round parameters for a processing discharge tube
mass_u, pressure_torr, gas_K = 30.0, 1.0, 400.0
field_V_cm, rate_cm3_s = 30.0, 6e-10
electron_eV, radius_cm = 3.0, 2.0
M = mass_u * const.atomic_mass
eV = const.elementary_charge
density = pressure_torr * const.torr / (const.k * gas_K)
nu = density * rate_cm3_s * 1e-6
field = field_V_cm * 100
acceleration = eV * field / M
vd = 2 * acceleration / nu
scale_eV = M * vd**2 / eV
kTL, kTT = fraction_L * scale_eV, fraction_T * scale_eV
gas_eV = const.k * gas_K / eV
relax_mm = 2 * vd / nu * 1e3


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


print("TESTS (simulation, with standard error)")
for name, k, law in (("kT_L/(M vd^2)", 1, fraction_L),
                     ("kT_T/(M vd^2)", 2, fraction_T),
                     ("third central moment/vd^3", 3, third)):
    print(f"{name}: {main[0][k]:.4f} +- {main[1][k]:.4f}, formula {law:.4f}")
show("skewness of vz from formula", third / fraction_L**1.5)
print(f"mean vz/vd at nu t = {observe:g}, from rest: {relaxed / 2:.4f} "
      f"+- {relaxed_error / 2:.4f}, formula {relaxed_law / 2:.4f}")
print("EXAMPLE, inputs")
show("ion and neutral mass", mass_u, "u")
show("pressure", pressure_torr, "Torr")
show("gas temperature", gas_K, "K")
show("axial field", field_V_cm, "V/cm")
show("collision rate coefficient", rate_cm3_s, "cm3/s")
show("electron temperature", electron_eV, "eV")
show("tube radius", radius_cm, "cm")
print("EXAMPLE, results")
show("gas density", density * 1e-6, "cm^-3")
show("reduced field E/N", field / density * 1e21, "Td")
show("collision frequency", nu, "s^-1")
show("acceleration", acceleration, "m/s2")
show("drift speed", vd, "m/s")
show("mobility", vd * 100 / field_V_cm, "cm2/Vs")
show("M vd^2", scale_eV, "eV")
show("kT_L, cold gas", kTL, "eV")
show("kT_T, cold gas", kTT, "eV")
show("T_L, cold gas", kTL * eV / const.k, "K", ".0f")
show("T_T, cold gas", kTT * eV / const.k, "K", ".0f")
print("NEGLECTED EFFECTS")
show("kT_gas", gas_eV, "eV")
show("kT_gas / cold kT_L", 100 * gas_eV / kTL, "%", ".1f")
show("kT_gas / cold kT_T", 100 * gas_eV / kTT, "%", ".1f")
show("kT_L with warm gas", kTL + gas_eV, "eV")
show("kT_T with warm gas", kTT + gas_eV, "eV")
for name, share, channels in (
        ("exchange", f_exchange, exchange_channels),
        ("neutrals of mass 2M", f_heavy, heavy_channels)):
    drift, ratio_L, ratio_T = channel_law(channels)
    new_scale = scale_eV * (drift / 2)**2
    print(f"{name}, share of collisions {share:g}, same E and nu:")
    print(f"  vd {vd * drift / 2:.0f} m/s; kT/(M vd^2): "
          f"L {ratio_L:.4f}, T {ratio_T:.4f}")
    print(f"  kT_L {ratio_L * new_scale:.4f} eV, "
          f"kT_T {ratio_T * new_scale:.4f} eV")
print("constant cross-section, isotropic, cold gas, kT/(M vd^2):")
print(f"  L {hard_value[1]:.4f} +- {hard_error[1]:.4f}, "
      f"T {hard_value[2]:.4f} +- {hard_error[2]:.4f}")
# Only a scale: the density-weighted mean radial field of a Bessel
# diffusion profile is 2.8 times this, and the field rises towards the wall
radial = electron_eV / radius_cm
show("radial field scale, Te/(e R)", radial, "V/cm")
show("radial field scale / axial field", 100 * radial / field_V_cm, "%", ".1f")
show("drift relaxation length 2 vd/nu", relax_mm, "mm")
show("drift relaxation length / radius", 10 * relax_mm / radius_cm, "%", ".2f")
show("mean centre-of-mass collision energy, cold gas", scale_eV / 2, "eV")
print("every check passed")
```

Printed output:

```
TESTS (simulation, with standard error)
kT_L/(M vd^2): 0.5556 +- 0.0007, formula 0.5556
kT_T/(M vd^2): 0.2222 +- 0.0002, formula 0.2222
third central moment/vd^3: 0.5484 +- 0.0030, formula 0.5476
skewness of vz from formula: 1.322
mean vz/vd at nu t = 2, from rest: 0.6315 +- 0.0006, formula 0.6321
EXAMPLE, inputs
ion and neutral mass: 30 u
pressure: 1 Torr
gas temperature: 400 K
axial field: 30 V/cm
collision rate coefficient: 6e-10 cm3/s
electron temperature: 3 eV
tube radius: 2 cm
EXAMPLE, results
gas density: 2.414e+16 cm^-3
reduced field E/N: 124.3 Td
collision frequency: 1.448e+07 s^-1
acceleration: 9.649e+09 m/s2
drift speed: 1332 m/s
mobility: 4441 cm2/Vs
M vd^2: 0.5518 eV
kT_L, cold gas: 0.3066 eV
kT_T, cold gas: 0.1226 eV
T_L, cold gas: 3558 K
T_T, cold gas: 1423 K
NEGLECTED EFFECTS
kT_gas: 0.03447 eV
kT_gas / cold kT_L: 11.2 %
kT_gas / cold kT_T: 28.1 %
kT_L with warm gas: 0.3411 eV
kT_T with warm gas: 0.1571 eV
exchange, share of collisions 0.3, same E and nu:
  vd 1025 m/s; kT/(M vd^2): L 0.7172, T 0.1414
  kT_L 0.2342 eV, kT_T 0.0462 eV
neutrals of mass 2M, share of collisions 0.2, same E and nu:
  vd 1249 m/s; kT/(M vd^2): L 0.6416, T 0.2701
  kT_L 0.3112 eV, kT_T 0.1310 eV
constant cross-section, isotropic, cold gas, kT/(M vd^2):
  L 0.3445 +- 0.0003, T 0.2225 +- 0.0003
radial field scale, Te/(e R): 1.5 V/cm
radial field scale / axial field: 5.0 %
drift relaxation length 2 vd/nu: 0.1839 mm
drift relaxation length / radius: 0.92 %
mean centre-of-mass collision energy, cold gas: 0.2759 eV
every check passed
```
